**Question: How does the diamagnetism of a PbSe-like Dirac model respond to μ, the gap and the field direction?**

I describe gated PbSe by a model with four equivalent Dirac valleys, whose axes lie along the four ⟨111⟩ directions. My assumed parameters are a gap Eg = 0.2 eV and an isotropic velocity v = 5 × 10⁵ m/s. I start with the chemical potential μ at midgap, μ = 0. What happens to the weak-field susceptibility if I

(a) move μ to 0.05 eV,
(b) move μ to 0.2 eV,
(c) reduce Eg to 0.1 eV, with μ at midgap or held at 0.2 eV,
(d) make the valleys anisotropic and rotate the field from [001] to [111]?

I would like the signs first, then the sizes.

**Answer**

**The result to use**

I use SI units, e > 0, χ = μ₀∂M/∂B and Δ = Eg/2. Energies are measured from midgap, and bands outside the Dirac model are left out. The limit B → 0 is taken before T → 0, so quantum oscillations are averaged out.

With B along z, the levels of one valley are ±Eₙ, where

Eₙ² = Δ² + (ħvk)² + 2nħeBv², k = k_z.

The level n = 0 has weight 1 and each n ≥ 1 has weight 2. Every level holds eB/(2πħ) states per area. For a smooth function F(n) that vanishes smoothly at the upper end, the Euler–Maclaurin formula gives

F(0) + 2 Σₙ≥₁ F(n) = 2∫₀^∞ F dn − F′(0)/6 + higher orders in B.

Take F as the grand potential of one state of energy ε, −k_BT ln[1 + exp((μ − ε)/k_BT)]. Its derivative is F′ = f(ε) dε/dn, where f is the Fermi function. The integral term gives a contribution independent of B. At n = 0, dE/dn = ħeBv²/E, so the field-dependent part per volume is

δΩ = e²B²v²/(24π²) ∫dk [f(−E) − f(E)]/E = e²B²vL/(12π²ħ).

Here L is the integral of [f(−E) − f(E)]/E over q = ħv|k| from 0 to a cutoff K, with E² = Δ² + q². Since M = −∂Ω/∂B,

χ = −A L per valley, A = μ₀e²v/(6π²ħ).

In Gaussian units the prefactor is e²v/(6π²ħc²).

For μ in the gap, the bracket is 1. For |μ| > Δ, it vanishes wherever E < |μ|: occupied conduction states, or emptied valence states, cancel that part. Hence, for a Fermi momentum below the cutoff,

• |μ| ≤ Δ: L = arsinh(K/Δ)
• |μ| > Δ: L = arsinh(K/Δ) − arcosh(|μ|/Δ)

For K ≫ Δ, arsinh(K/Δ) ≈ ln(2K/Δ). Then L ≈ ln(2K/Δ) for |μ| ≤ Δ, and L ≈ ln[2K/(|μ| + √(μ² − Δ²))] for |μ| > Δ.

I assume K = ħvπ/a. With the compiled lattice constant a = 6.124 Å (arXiv:1512.09373), K = 1.69 eV. The four valleys then give χ = −3.64 × 10⁻⁵ at midgap.

**(a) μ moves inside the gap**

Reasoning: no state changes its occupation as T → 0, so the response should stay flat.

Calculation: 0.05 eV is below Δ = 0.100 eV. L does not contain μ there, so Δχ = 0.

**(b) μ enters the conduction band**

Reasoning: filled conduction states cancel the low-energy part of L. The diamagnetism weakens, so Δχ > 0.

Calculation: each valley contributes A arcosh(μ/Δ), so the four together give Δχ = +1.36 × 10⁻⁵, which leaves χ = −2.28 × 10⁻⁵. The cutoff drops out of this change. Moving μ to −0.2 eV gives the same result, because L depends on |μ|.

**(c) The gap shrinks**

Reasoning at midgap: E falls at every q, so 1/E grows and the diamagnetism strengthens.

Calculation: Δχ = −7.15 × 10⁻⁶. This is close to −A ln 2 per valley, since the gap is halved and K ≫ Δ.

Reasoning at fixed μ = 0.2 eV: use E as the integration variable. Then

L = ∫ dE/√(E² − Δ²), from |μ| to √(K² + Δ²).

A smaller Δ lowers both the integrand and the upper limit. L falls, and the sign is reversed.

Calculation: Δχ = +5.58 × 10⁻⁷, less than a tenth of the midgap change in magnitude.

**(d) Anisotropic valleys, rotated field**

Return to the original gap and μ = 0. Let the principal velocities be v₁, v₂, v₃. The scaling xᵢ = (vᵢ/v)xᵢ′ restores an isotropic valley, with B₃′ = B₃v₁v₂/v² and a volume factor v³/(v₁v₂v₃) in the energy density. For B along axis 3, v in A is therefore replaced by v₁v₂/v₃. The cutoff K is kept fixed in the scaled coordinates.

Now assume v₁ = v₂ = v and v₃ = rv with r = 0.8. At angle θ to the valley axis, the velocity factor is

v[cos²θ/r + r sin²θ].

Reasoning: the valley aligned with [111] responds more strongly, because r < 1. The other three turn away from the field and respond less. Cubic symmetry makes the total quadratic response isotropic.

Calculation: for B along [001], cos²θ = 1/3 in all valleys, and each factor is 0.950v. For B along [111], one valley has cos²θ = 1 and factor 1.25v, while three have cos²θ = 1/9 and factor 0.850v. Both sums equal 3.80v, so Δχ = 0 for the rotation, although the individual valleys change.